# Why a Crystal's Charge Density Does Not Fix Its Mean Potential: a program that tests the result

```python
"""
Result under test: a slab built from neutral, dipole-free cells has interior
mean potential  V = -n.M.n / (2 eps0 Omega)  relative to vacuum, where
M_ij = integral of r_i r_j times the cell charge density, n = slab normal and
Omega = cell volume. For isotropic M this is -Tr(M) / (6 eps0 Omega).
Different cells of the SAME crystal can therefore give different means.
Model: zincblende crystal of rigid Gaussian ions with charges +q and -q.
Lengths are in nm, charges in units of e, potentials in V.
Cell A: cation centre, four quarter-anions. Cell B: species exchanged.
Cell C: follows uncut neutral (110) planes; its M is anisotropic.
"""
import numpy as np
from scipy.constants import e, epsilon_0, physical_constants
from scipy.integrate import cumulative_trapezoid
from scipy.spatial.distance import cdist
from scipy.special import erf
from pyscf import gto, scf

a = 0.45                       # lattice constant, rough cubic GaN
q = 1.5                        # rigid ion charge, round model value
s_cat, s_an = 0.04, 0.07       # Gaussian standard deviations
omega = a**3 / 4
K = e / epsilon_0 * 1e9        # e/eps0 in V nm

bonds = a / 4 * np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
up = np.array([0, 0, a])
origin = np.zeros(3)
# every ion piece is (charge, position, width)
cell_A = [(q, origin, s_cat)] + [(-q / 4, t, s_an) for t in bonds]
cell_B = [(-q, bonds[0], s_an)] + [(q / 4, bonds[0] - t, s_cat) for t in bonds]
cell_C = [(q, origin, s_cat)]
for t in bonds[1:3]:
    cell_C += [(-3 * q / 8, t, s_an), (-q / 8, t + up, s_an)]
cells = {"A": cell_A, "B": cell_B, "C": cell_C}


def second_moment(cell):
    return sum(c * (np.outer(r, r) + s**2 * np.eye(3)) for c, r, s in cell)


def fourier(cell, k):
    k = np.atleast_2d(k)
    k2 = np.sum(k**2, axis=1)
    return sum(c * np.exp(-1j * k @ r - k2 * s**2 / 2) for c, r, s in cell)


def mean_from_moment(cell, normal):
    n = np.array(normal) / np.linalg.norm(normal)
    return -K * n @ second_moment(cell) @ n / (2 * omega)


# Neutrality, absence of dipole, isotropy
for cell in cells.values():
    assert abs(sum(c for c, r, s in cell)) < 1e-12
    assert np.allclose(sum(c * r for c, r, s in cell), 0, atol=1e-12)
M = {name: second_moment(cell) for name, cell in cells.items()}
trace = {name: np.trace(m) for name, m in M.items()}
for name in "AB":
    assert np.allclose(M[name], np.eye(3) * trace[name] / 3, atol=1e-12)
assert not np.allclose(M["C"], np.eye(3) * trace["C"] / 3, atol=1e-3)
V = {name: -K * trace[name] / (6 * omega) for name in "AB"}
delta = V["A"] - V["B"]
assert abs(delta - K * q / (4 * a)) < 1e-9

# The three cells generate the same infinite crystal
h = np.array([(i, j, k) for i in range(-15, 16) for j in range(-15, 16)
              for k in range(-15, 16)
              if i % 2 == j % 2 == k % 2 and (i, j, k) != (0, 0, 0)])
G = 2 * np.pi / a * h
coeff = {name: fourier(cell, G) for name, cell in cells.items()}
density_mismatch = max(np.max(abs(coeff["A"] - coeff[x])) for x in "BC")
assert density_mismatch < 1e-10

# Small-wavevector limit in several directions
for cell in cells.values():
    for direction in ([0, 0, 1], [1, 1, 0], [1, 1, 1], [1, 2, 3]):
        k = 1e-2 * np.array(direction) / np.linalg.norm(direction)
        limit = K * fourier(cell, k)[0].real / (omega * (k @ k))
        assert abs(limit - mean_from_moment(cell, direction)) < 1e-3

# Direct Coulomb sums over finite clusters, averaged over one inner cell
primitive = a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
f = (np.arange(6) + 0.3) / 6 - 0.5
points = np.array([(x, y, z) for x in f for y in f for z in f]) @ primitive
i = np.arange(-16, 17)
grid = np.array(np.meshgrid(i, i, i, indexing="ij")).reshape(3, -1).T
lattice = a / 2 * grid[grid.sum(axis=1) % 2 == 0]
clusters = {"sphere": lattice[np.linalg.norm(lattice, axis=1) < 8 * a],
            "cube": lattice[np.max(abs(lattice), axis=1) < 6.1 * a]}


def cluster_potential(cell, vectors):
    total = np.zeros(len(points))
    for c, r, s in cell:
        d = cdist(points, vectors + r)
        total += c * np.sum(erf(d / (np.sqrt(2) * s)) / d, axis=1)
    return K / (4 * np.pi) * total


series = np.real(np.exp(1j * points @ G.T)
                 @ (K * coeff["A"] / (omega * np.sum(G**2, axis=1))))
cluster_mean = {}
for shape, vectors in clusters.items():
    for name in "AB":
        pot = cluster_potential(cells[name], vectors)
        cluster_mean[shape, name] = pot.mean()
        # finite clusters leave a small high-multipole remainder
        assert abs(pot.mean() - V[name]) < 0.05
        assert np.max(abs(pot - pot.mean() - series)) < 0.05


# Planar Poisson problem: layers are (charge per nm2, position, width)
def slab_layers(cell, normal, spacing, count=14):
    n = np.array(normal) / np.linalg.norm(normal)
    return [(c * spacing / omega, r @ n + m * spacing, s)
            for m in range(count) for c, r, s in cell]


def solve_planar(layers):
    positions = [p for _, p, _ in layers]
    z = np.arange(min(positions) - 0.8, max(positions) + 0.8, 0.001)
    rho = sum(c * np.exp(-(z - p)**2 / (2 * s**2)) / (s * np.sqrt(2 * np.pi))
              for c, p, s in layers)
    field = K * cumulative_trapezoid(rho, z, initial=0)
    return z, -cumulative_trapezoid(field, z, initial=0)


def window_mean(z, pot, centre, period):
    area = cumulative_trapezoid(pot, z, initial=0)
    ends = np.interp([centre - period / 2, centre + period / 2], z, area)
    return (ends[1] - ends[0]) / period


facets = {"001": ([0, 0, 1], a / 2), "110": ([1, 1, 0], a / np.sqrt(8)),
          "111": ([1, 1, 1], a / np.sqrt(3))}
slab_mean = {}
for facet, (normal, spacing) in facets.items():
    for name, cell in cells.items():
        z, pot = solve_planar(slab_layers(cell, normal, spacing))
        value = window_mean(z, pot, 6.5 * spacing, spacing)
        next_value = window_mean(z, pot, 7.5 * spacing, spacing)
        slab_mean[facet, name] = value
        assert abs(value - mean_from_moment(cell, normal)) < 0.01
        assert abs(next_value - value) < 0.01      # no mean interior field
        assert abs(pot[-1]) < 0.01                 # equal vacuum levels
trace_C = -K * trace["C"] / (6 * omega)
assert abs(trace_C - slab_mean["110", "C"]) > 1    # trace alone fails here

# One slab, one interior, two different faces
area = a**2 / 2
sigma = q / area
mixed = []
last = 29
for m in range(last + 1):
    weight = 0.5 if m in (0, last) else 1.0
    sign, width = (1, s_cat) if m % 2 else (-1, s_an)
    mixed.append((weight * sign * sigma, m * a / 4, width))
z, pot = solve_planar(mixed)
vacuum_step = pot[-1] - pot[0]
mixed_left = window_mean(z, pot, last * a / 8, a / 2)
mixed_right = mixed_left - vacuum_step
assert abs(vacuum_step - delta) < 0.01
assert abs(mixed_left - V["A"]) < 0.01
assert abs(mixed_right - V["B"]) < 0.01

# The A-terminated slab described with B cells plus leftover surface charge
layers_A = slab_layers(cell_A, [0, 0, 1], a / 2, 14)
layers_B = slab_layers(cell_B, [0, 0, 1], a / 2, 13)
leftover = {}
for sign, layers in ((1, layers_A), (-1, layers_B)):
    for c, p, s in layers:
        index = int(round(4 * p / a))
        leftover[index] = leftover.get(index, 0) + sign * c
left_face = {m: c for m, c in leftover.items() if m < 13}
assert abs(sum(left_face.values())) < 1e-9
leftover_step = K * sum(c * m * a / 4 for m, c in left_face.items())
assert abs(V["B"] + leftover_step - slab_mean["001", "A"]) < 0.01

# Interface with a second model crystal
q2, d2, s2, gap = 1.0, 0.10, 0.05, 0.20
period2 = 2 * d2
V2 = K * q2 * d2**2 / (2 * area * period2)
lineup = {}
for name in "AB":
    first = slab_layers(cells[name], [0, 0, 1], a / 2)
    start = max(p for _, p, _ in first) + gap + d2
    second = []
    for m in range(14):
        centre = start + m * period2
        second += [(q2 / area, centre, s2),
                   (-q2 / (2 * area), centre - d2, s2),
                   (-q2 / (2 * area), centre + d2, s2)]
    z, pot = solve_planar(first + second)
    inside1 = window_mean(z, pot, 6.5 * a / 2, a / 2)
    inside2 = window_mean(z, pot, start + 6.5 * period2, period2)
    lineup[name] = inside1 - inside2
    assert abs(lineup[name] - (V[name] - V2)) < 0.02
assert abs(lineup["A"] - lineup["B"] - delta) < 0.02

# Sizes of neglected effects; material values are rough
eps_optical, eps_static, breakdown = 5.3, 9.0, 3.0     # last in MV/cm
expansion, temperature_rise = 5e-6, 100.0              # 1/K, K
relax = 0.01
low, high = min(p for _, p, _ in layers_A), max(p for _, p, _ in layers_A)
moved = [(c, p + relax * (p < low + 1e-6) - relax * (p > high - 1e-6), s)
         for c, p, s in layers_A]
z, pot = solve_planar(moved)
relax_shift = (window_mean(z, pot, 6.5 * a / 2, a / 2)
               - slab_mean["001", "A"])
assert abs(relax_shift + K * sigma * relax / 2) < 0.01
thermal_shift = K * q / (4 * a * (1 + expansion * temperature_rise)) - delta
formal_charge = 3.0
coverage_error = eps_static * breakdown * 0.1 * area / (K * formal_charge)

bohr = physical_constants["Bohr radius"][0] * 1e9
atom_r2 = {}
for symbol, spin in (("Ga", 1), ("N", 3)):
    mol = gto.M(atom=symbol + " 0 0 0", basis="def2-tzvp", spin=spin, verbose=0)
    mf = scf.UHF(mol)
    mf.max_cycle = 150
    mf.kernel()
    if not mf.converged:
        mf = mf.newton()
        mf.kernel()
    assert mf.converged
    dm = np.asarray(mf.make_rdm1()).sum(axis=0)
    atom_r2[symbol] = np.einsum("ij,ji", mol.intor("int1e_r2"), dm) * bohr**2
cloud_shift = K * sum(atom_r2.values()) / (6 * omega)

print(f"Lattice constant a: {a:.3f} nm; ion charge q: {q:.2f} e")
print(f"Cation width: {s_cat:.3f} nm; anion width: {s_an:.3f} nm")
print(f"Bond length: {np.linalg.norm(bonds[0]):.5f} nm")
print(f"Cell volume: {omega:.6f} nm^3; (001) cell area: {area:.5f} nm^2")
print(f"e/eps0: {K:.4f} V nm")
print(f"Largest Fourier mismatch of cells A, B, C: {density_mismatch:.1e} e")
for name in "ABC":
    print(f"Second-moment trace, cell {name}: {trace[name]:+.6f} e nm^2")
width_trace = 3 * q * (s_cat**2 - s_an**2)
print(f"Part of each trace from ion widths: {width_trace:+.6f} e nm^2")
print(f"Common mean from ion widths: {-K * width_trace / (6 * omega):+.3f} V")
for name in "AB":
    print(f"Mean potential from trace, cell {name}: {V[name]:+.3f} V")
print(f"Difference A minus B: {delta:.3f} V")
for (shape, name), value in cluster_mean.items():
    print(f"Direct sum, {shape}, cell {name}: {value:+.3f} V")
for (facet, name), value in slab_mean.items():
    print(f"Poisson slab ({facet}), cell {name}: {value:+.3f} V")
print(f"Cell C, trace formula misapplied: {trace_C:+.3f} V")
print(f"Mixed slab, right minus left vacuum: {vacuum_step:+.3f} V")
print(f"Mixed slab interior from left vacuum: {mixed_left:+.3f} V")
print(f"Mixed slab interior from right vacuum: {mixed_right:+.3f} V")
print(f"Leftover dipole step, A slab in B cells: {leftover_step:+.3f} V")
print(f"Second crystal: charge {q2:.2f} e, layer spacing {d2:.2f} nm")
print(f"Second crystal: width {s2:.2f} nm, interface gap {gap:.2f} nm")
print(f"Second crystal mean potential: {V2:+.3f} V")
for name in "AB":
    print(f"Interface lineup, termination {name}: {lineup[name]:+.3f} V")
print(f"Rough optical, static constants: {eps_optical:.1f}, {eps_static:.1f}")
print(f"Difference after crude optical screening: {delta/eps_optical:.2f} V")
print(f"Inward outer-layer relaxation tried: {relax:.3f} nm")
print(f"Change of A mean by that relaxation: {relax_shift:+.3f} V")
print(f"Rough expansion: {expansion:.1e} /K; rise: {temperature_rise:.0f} K")
print(f"Change of difference by expansion: {1000*thermal_shift:+.2f} mV")
print(f"Rough breakdown field: {breakdown:.1f} MV/cm")
print(f"Formal ion charge for coverage estimate: {formal_charge:.1f} e")
print(f"Opposite coverage error giving breakdown: {100*coverage_error:.2f} %")
for symbol, value in atom_r2.items():
    print(f"UHF/def2-TZVP total electron r^2, {symbol}: {value:.4f} nm^2")
print(f"Common mean from neutral free-atom clouds: {cloud_shift:+.2f} V")
print("OK")
```

Printed output:

```
Lattice constant a: 0.450 nm; ion charge q: 1.50 e
Cation width: 0.040 nm; anion width: 0.070 nm
Bond length: 0.19486 nm
Cell volume: 0.022781 nm^3; (001) cell area: 0.10125 nm^2
e/eps0: 18.0951 V nm
Largest Fourier mismatch of cells A, B, C: 2.6e-16 e
Second-moment trace, cell A: -0.071803 e nm^2
Second-moment trace, cell B: +0.042103 e nm^2
Second-moment trace, cell C: -0.109772 e nm^2
Part of each trace from ion widths: -0.014850 e nm^2
Common mean from ion widths: +1.966 V
Mean potential from trace, cell A: +9.506 V
Mean potential from trace, cell B: -5.574 V
Difference A minus B: 15.079 V
Direct sum, sphere, cell A: +9.506 V
Direct sum, sphere, cell B: -5.574 V
Direct sum, cube, cell A: +9.503 V
Direct sum, cube, cell B: -5.571 V
Poisson slab (001), cell A: +9.506 V
Poisson slab (001), cell B: -5.574 V
Poisson slab (001), cell C: +24.585 V
Poisson slab (110), cell A: +9.506 V
Poisson slab (110), cell B: -5.574 V
Poisson slab (110), cell C: +1.966 V
Poisson slab (111), cell A: +9.506 V
Poisson slab (111), cell B: -5.574 V
Poisson slab (111), cell C: +9.506 V
Cell C, trace formula misapplied: +14.532 V
Mixed slab, right minus left vacuum: +15.079 V
Mixed slab interior from left vacuum: +9.506 V
Mixed slab interior from right vacuum: -5.574 V
Leftover dipole step, A slab in B cells: +15.079 V
Second crystal: charge 1.00 e, layer spacing 0.10 nm
Second crystal: width 0.05 nm, interface gap 0.20 nm
Second crystal mean potential: +4.468 V
Interface lineup, termination A: +5.038 V
Interface lineup, termination B: -10.042 V
Rough optical, static constants: 5.3, 9.0
Difference after crude optical screening: 2.85 V
Inward outer-layer relaxation tried: 0.010 nm
Change of A mean by that relaxation: -1.340 V
Rough expansion: 5.0e-06 /K; rise: 100 K
Change of difference by expansion: -7.54 mV
Rough breakdown field: 3.0 MV/cm
Formal ion charge for coverage estimate: 3.0 e
Opposite coverage error giving breakdown: 0.50 %
UHF/def2-TZVP total electron r^2, Ga: 0.1129 nm^2
UHF/def2-TZVP total electron r^2, N: 0.0337 nm^2
Common mean from neutral free-atom clouds: +19.41 V
OK
```
